# Near-edge interface traps can follow a 1 MHz capacitance measurement: test program

```python
"""
Result under test: in an n-type silicon MOS capacitor at 300 K, interface traps
within 0.15 eV of the conduction (majority) band edge, with capture cross section
1e-16 cm^2, follow a 1 MHz signal. A trap at depth d relaxes at a rate
    lambda = c (n_s + n_1) >= c n_1,   c = sigma v,   n_1 = Nc exp(-d/kT),
and a uniform trap continuum has the complex capacitance
    C_it = q D ln(1 + i w tau) / (i w tau),   tau = 1/(c n_s).
Symbols: sigma cross section, v mean thermal speed, Nc effective density of states,
n_s surface electron density, D traps per area and eV, w angular frequency,
u = q psi / kT band bending (positive in accumulation), "depth" = energy below the
conduction edge. Internal units are SI, with depths in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps0 = const.epsilon_0

# ---- inputs (rough typical silicon values and round device parameters) ----
T = 300.0
m_long, m_trans, valleys = 0.916, 0.19, 6
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
gap = 1.12
sigma = 1e-16 * 1e-4
freq = 1e6
omega = 2 * np.pi * freq
donors = 1e16 * 1e6
t_ox = 10e-9
D_true = 1e12 * 1e4
claim_depth = 0.15
vt = kB * T / q
c_ox = eps_ox / t_ox
c_trap = q * D_true


def mean_speed(temp):
    """Mean speed of a Maxwell distribution in an ellipsoidal valley."""
    angular = quad(lambda mu: np.sqrt(mu**2 / m_long + (1 - mu**2) / m_trans), 0, 1)[0]
    return np.sqrt(8 * kB * temp / (np.pi * m0)) * angular


def band_density(temp):
    m_dos = (m_long * m_trans**2) ** (1 / 3) * m0
    return 2 * valleys * (m_dos * kB * temp / (2 * np.pi * hbar**2)) ** 1.5


def attempt_rate(temp, cross=sigma):
    return cross * mean_speed(temp) * band_density(temp)


def boundary_depth(temp, cross=sigma):
    return kB * temp / q * np.log(attempt_rate(temp, cross) / omega)


speed, Nc, nu = mean_speed(T), band_density(T), attempt_rate(T)
bulk_depth = vt * np.log(Nc / donors)
debye = np.sqrt(eps_si * vt / (q * donors))


def omega_tau(depth, w=omega):
    return w / nu * np.exp(depth / vt)


def continuum(x):
    return np.log1p(1j * x) / (1j * x)


# ---- test: mean speed by three-dimensional Gauss-Hermite quadrature ----
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
vx2 = nodes**2 / m_trans
vz2 = nodes**2 / m_long
speed_grid = np.sqrt(vx2[:, None, None] + vx2[None, :, None] + vz2[None, None, :])
speed_sum = np.einsum("i,j,k,ijk", weights, weights, weights, speed_grid)
speed_sum *= np.sqrt(kB * T / m0)
# the square root has a cusp at zero velocity, which limits the quadrature
assert abs(speed_sum / speed - 1) < 3e-3

# ---- test: electron density from Fermi statistics and the density of states ----
m_dos = (m_long * m_trans**2) ** (1 / 3) * m0
dos_factor = valleys * np.sqrt(2) * m_dos**1.5 * (kB * T) ** 1.5 / (np.pi**2 * hbar**3)


def fermi_density(depth):
    # substitution energy = kT y^2 removes the square-root edge
    return dos_factor * quad(
        lambda y: 2 * y**2 / (np.exp(y**2 + depth / vt) + 1), 0, 8)[0]


n_boltz = Nc * np.exp(-claim_depth / vt)
degeneracy_error = n_boltz / fermi_density(claim_depth) - 1
assert abs(Nc * np.exp(-0.4 / vt) / fermi_density(0.4) - 1) < 1e-5
assert abs(degeneracy_error) < 0.005


# ---- test: nonlinear rate equation in time against the linear response ----
def simulated_response(trap_depth, fermi_depth, amplitude):
    capture = nu * np.exp(-fermi_depth / vt) / omega
    emission = nu * np.exp(-trap_depth / vt) / omega
    start = capture / (capture + emission)
    phase = 2 * np.pi * (6 + np.arange(256) / 256)
    sol = solve_ivp(
        lambda th, f: capture * np.exp(amplitude * np.cos(th)) * (1 - f) - emission * f,
        (0, 14 * np.pi), [start], method="LSODA", t_eval=phase,
        rtol=1e-10, atol=1e-13)
    assert sol.success
    return 2 * np.mean(sol.y[0] * np.exp(-1j * phase)) / amplitude


for trap_depth in (claim_depth, 0.23):
    for offset in (-2 * vt, 0.0, 2 * vt):
        fermi_depth = trap_depth + offset
        f0 = 1 / (1 + np.exp(offset / vt))
        formula = f0 * (1 - f0) / (1 + 1j * omega_tau(fermi_depth) * f0)
        simulated = simulated_response(trap_depth, fermi_depth, 0.01)
        assert abs(simulated / formula - 1) < 1e-3
        in_phase = simulated.real / (f0 * (1 - f0))
        assert in_phase > 1 / (1 + omega_tau(trap_depth) ** 2) - 1e-3
signal_volts = 0.015
large = simulated_response(claim_depth, claim_depth, signal_volts / vt)
small = simulated_response(claim_depth, claim_depth, 0.01)
amplitude_change = abs(large) / abs(small) - 1


# ---- test: trap continuum by integration over trap energy ----
def energy_integral(x):
    def part(s):
        f = 1 / (1 + np.exp(s))
        return f * (1 - f) / (1 + 1j * x * f)
    re = quad(lambda s: part(s).real, -40, 40, points=[0], limit=200)[0]
    im = quad(lambda s: part(s).imag, -40, 40, points=[0], limit=200)[0]
    return re + 1j * im


for x in (omega_tau(claim_depth), 1.0, 30.0):
    assert abs(energy_integral(x) - continuum(x)) < 1e-6
    assert abs(continuum(x).real - np.arctan(x) / x) < 1e-10
    assert abs(-continuum(x).imag - np.log(1 + x**2) / (2 * x)) < 1e-10
root_depth = brentq(
    lambda d: energy_integral(omega_tau(d)).real - np.pi / 4, 0.1, 0.4)
assert abs(root_depth - boundary_depth(T)) < 1e-5


# ---- semiconductor space charge ----
def field_scaled(u):
    return np.sign(u) * np.sqrt(2 * (np.expm1(u) - u))


def space_cap(u):
    if abs(u) < 1e-4:
        return eps_si / debye * (1 + u / 3)
    return eps_si / debye * np.expm1(u) / field_scaled(u)


def poisson_field(us):
    x = np.linspace(0, 16, 200)
    guess = np.array([us * np.exp(-x), -us * np.exp(-x)])
    sol = solve_bvp(lambda x, y: np.array([y[1], np.expm1(y[0])]),
                    lambda a, b: np.array([a[0] - us, b[0]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return -sol.y[1, 0]


for us in (2.0, -3.0):
    slope = (poisson_field(us + 0.02) - poisson_field(us - 0.02)) / 0.04
    assert abs(slope * eps_si / debye / space_cap(us) - 1) < 1e-3


# ---- terminal capacitance and gate voltage ----
def band_bending(depth):
    return (bulk_depth - depth) / vt


def total_charge(u):
    return eps_si * vt / debye * field_scaled(u) + c_trap * vt * u


def gate_voltage(u):
    return vt * u + total_charge(u) / c_ox


def terminal_cap(u, w=omega):
    x = omega_tau(bulk_depth - vt * u, w)
    inner = space_cap(u) + c_trap * continuum(x)
    return (c_ox * inner / (c_ox + inner)).real


u_claim = band_bending(claim_depth)
step = 1e-3
cap_static = ((total_charge(u_claim + step) - total_charge(u_claim - step))
              / (gate_voltage(u_claim + step) - gate_voltage(u_claim - step)))
assert abs(cap_static / terminal_cap(u_claim, 2 * np.pi * 1e3) - 1) < 1e-5


# ---- Terman extraction from the simulated curve ----
def assigned_u(u, w):
    cm = terminal_cap(u, w)
    target = c_ox * cm / (c_ox - cm)
    return brentq(lambda z: space_cap(z) - target, -60, 20, xtol=1e-12)


def terman(u, w=omega, h=0.01):
    stretch = ((gate_voltage(u + h) - gate_voltage(u - h))
               / (vt * (assigned_u(u + h, w) - assigned_u(u - h, w))))
    ua = assigned_u(u, w)
    density = (c_ox * (stretch - 1) - space_cap(ua)) / q
    return density, bulk_depth - vt * ua


depths = [0.15, 0.20, 0.25, 0.30, 0.40, 0.50]
for depth in depths:
    frozen_density = terman(band_bending(depth), 2 * np.pi * 1e15)[0]
    assert abs(frozen_density / D_true - 1) < 5e-3
D_claim, _ = terman(u_claim)
D_deep, _ = terman(band_bending(0.50))
assert abs(D_deep / D_true - 1) < 0.03
assert abs(D_claim / D_true - 1) > 0.2


def cap_slope(u):
    return (space_cap(u + 1e-3) - space_cap(u - 1e-3)) / 2e-3


u_follow = brentq(lambda z: space_cap(z) - space_cap(u_claim) - c_trap, -60, 20)
D_follow = ((c_ox + space_cap(u_claim) + c_trap)
            * (cap_slope(u_follow) / cap_slope(u_claim) - 1) / q)
# residual lag at 1 MHz is neglected in the full-following formula
assert abs(D_follow / D_claim - 1) < 0.02

# ---- the claim itself ----
x_claim = omega_tau(claim_depth)
assert x_claim < 0.1
assert 1 / (1 + x_claim**2) > 0.99

# ---- size of neglected effects ----
spread = 2.0
fluct = np.sum(weights * continuum(x_claim * np.exp(-spread * nodes)).real)


def dead_layer(mass):
    """Width of electron depletion at a hard wall, non-degenerate gas."""
    return np.sqrt(np.pi) / 2 * hbar / np.sqrt(2 * mass * m0 * kB * T)


box = 200e-9
levels = np.arange(1, 2000)
energies = (hbar * np.pi * levels / box) ** 2 / (2 * m_trans * m0)
wave = np.sqrt(2 * np.pi * hbar**2 / (m_trans * m0 * kB * T))
box_deficit = (box - wave * np.exp(-energies / (kB * T)).sum()) / 2
assert abs(box_deficit / dead_layer(m_trans) - 1) < 1e-6
dead = (2 * dead_layer(m_long) + 4 * dead_layer(m_trans)) / 6
dead_effect = space_cap(u_claim) / (space_cap(u_claim) + eps_si / dead)
mobility, wafer = 0.12, 500e-6
r_sub = wafer / (q * donors * mobility)
r_phase = omega * r_sub * terminal_cap(u_claim)
ox_field = total_charge(u_claim) / eps_ox
barrier, m_tunnel = 3.1, 0.5
wkb = 2 * t_ox * np.sqrt(2 * m_tunnel * m0 * barrier * q) / hbar
holes = Nc * np.exp(-(gap - 0.50) / vt) / donors
m_cond = 3 / (1 / m_long + 2 / m_trans)
speed_iso = np.sqrt(8 * kB * T / (np.pi * m_cond * m0))
critical_sigma = sigma * x_claim
far_time = np.exp((gap - claim_depth) / vt) / nu
x_cold = omega / attempt_rate(77.0) * np.exp(claim_depth * q / (kB * 77.0))

# ---- output ----
uF = 100.0  # F/m^2 to microfarad/cm^2
print(f"Temperature {T:.0f} K, kT = {vt*1e3:.2f} meV")
print(f"Frequency {freq/1e6:.0f} MHz, omega = {omega:.3e} 1/s")
print(f"Electron masses: {m_long} long., {m_trans} transv. (m0)")
print(f"Relative permittivity: Si {eps_si/eps0:.1f}, SiO2 {eps_ox/eps0:.1f}")
print(f"Cross section {sigma*1e4:.1e} cm^2")
print(f"Donors {donors/1e6:.1e} cm^-3, oxide {t_ox*1e9:.0f} nm")
print(f"Trap density D = {D_true/1e4:.1e} cm^-2 eV^-1")
print(f"Mean thermal speed {speed*100:.3e} cm/s")
print(f"Nc = {Nc/1e6:.3e} cm^-3")
print(f"sigma v Nc = {nu:.3e} 1/s")
print(f"Emission time at 0.15 eV: {np.exp(claim_depth/vt)/nu*1e9:.2f} ns")
print(f"omega tau at 0.15 eV: {x_claim:.4f}")
print(f"Least in-phase fraction, single trap: {1/(1+x_claim**2):.4f}")
print(f"Boundary depth omega tau = 1: {boundary_depth(T):.3f} eV")
print(f"Depth for omega tau = 0.1: {boundary_depth(T)-vt*np.log(10):.3f} eV")
print(f"Boundary, sigma 1e-18 cm^2: {boundary_depth(T,1e-22):.3f} eV")
print(f"Sigma for omega tau = 1 at 0.15 eV: {critical_sigma*1e4:.2e} cm^2")
print(f"Flat-band Fermi depth {bulk_depth:.3f} eV")
print(f"omega tau at flat band {omega_tau(bulk_depth):.3f}")
print(f"Debye length {debye*1e9:.1f} nm")
print(f"C_ox = {c_ox*uF:.4f}, qD = {c_trap*uF:.4f} uF/cm^2")
print(f"C_s at 0.15 eV = {space_cap(u_claim)*uF:.4f} uF/cm^2")
print("Columns: surface Fermi depth (eV), omega tau,")
print(" in-phase fraction, C true, C frozen (uF/cm^2),")
print(" Terman depth (eV), Terman D (1e12 cm^-2 eV^-1)")
for depth in depths:
    u = band_bending(depth)
    x = omega_tau(depth)
    cs = space_cap(u)
    frozen = c_ox * cs / (c_ox + cs)
    dens, app = terman(u)
    print(f"{depth:.2f} {x:10.3e} {continuum(x).real:.4f} "
          f"{terminal_cap(u)*uF:.4f} {frozen*uF:.4f} {app:.3f} {dens/1e16:.3f}")
print(f"Full-following Terman D at 0.15 eV: {D_follow/1e16:.3f} (1e12)")
print("Neglected effects, at 0.15 eV unless stated:")
print(f"Boltzmann density error {degeneracy_error*100:.2f} %")
print(f"Speed with one conductivity mass {speed_iso*100:.3e} cm/s")
print(f"In-phase fraction, {spread*vt*1e3:.0f} mV rms fluctuations: {fluct:.3f}")
print(f"Response change, {signal_volts*1e3:.0f} mV surface signal: {amplitude_change*100:.2f} %")
print(f"Quantum dead layer {dead*1e9:.2f} nm, as a series layer at fixed silicon charge lowers C_s by {dead_effect*100:.1f} %")
print(f"Substrate omega R C = {r_phase:.4f} (500 um, 1200 cm^2/Vs)")
print(f"With traps neutral at flat band, oxide field {ox_field/1e8:.3f} MV/cm")
print(f"Tunnelling exponent {wkb:.0f} (3.1 eV, 0.5 m0)")
print(f"Holes/donors at 0.50 eV, Nv set to Nc: {holes:.1e}")
print(f"Minority-edge trap, time to majority band: {far_time:.1e} s")
print(f"77 K: boundary {boundary_depth(77.0):.4f} eV")
print(f"77 K: omega tau at 0.15 eV {x_cold:.2e}")
print("verified")
```

Printed output:

```
Temperature 300 K, kT = 25.85 meV
Frequency 1 MHz, omega = 6.283e+06 1/s
Electron masses: 0.916 long., 0.19 transv. (m0)
Relative permittivity: Si 11.7, SiO2 3.9
Cross section 1.0e-16 cm^2
Donors 1.0e+16 cm^-3, oxide 10 nm
Trap density D = 1.0e+12 cm^-2 eV^-1
Mean thermal speed 2.084e+07 cm/s
Nc = 2.738e+19 cm^-3
sigma v Nc = 5.707e+10 1/s
Emission time at 0.15 eV: 5.80 ns
omega tau at 0.15 eV: 0.0364
Least in-phase fraction, single trap: 0.9987
Boundary depth omega tau = 1: 0.236 eV
Depth for omega tau = 0.1: 0.176 eV
Boundary, sigma 1e-18 cm^2: 0.117 eV
Sigma for omega tau = 1 at 0.15 eV: 3.64e-18 cm^2
Flat-band Fermi depth 0.205 eV
omega tau at flat band 0.301
Debye length 40.9 nm
C_ox = 0.3453, qD = 0.1602 uF/cm^2
C_s at 0.15 eV = 0.5736 uF/cm^2
Columns: surface Fermi depth (eV), omega tau,
 in-phase fraction, C true, C frozen (uF/cm^2),
 Terman depth (eV), Terman D (1e12 cm^-2 eV^-1)
0.15  3.645e-02 0.9996 0.2348 0.2155 0.136 2.229
0.20  2.521e-01 0.9796 0.1908 0.1513 0.168 3.728
0.25  1.744e+00 0.6021 0.1474 0.1064 0.203 0.142
0.30  1.207e+01 0.1233 0.0934 0.0811 0.272 -0.406
0.40  5.774e+02 0.0027 0.0585 0.0582 0.398 0.779
0.50  2.763e+04 0.0001 0.0478 0.0478 0.500 0.990
Full-following Terman D at 0.15 eV: 2.234 (1e12)
Neglected effects, at 0.15 eV unless stated:
Boltzmann density error 0.11 %
Speed with one conductivity mass 2.118e+07 cm/s
In-phase fraction, 52 mV rms fluctuations: 0.967
Response change, 15 mV surface signal: -2.05 %
Quantum dead layer 2.02 nm, as a series layer at fixed silicon charge lowers C_s by 10.1 %
Substrate omega R C = 0.0384 (500 um, 1200 cm^2/Vs)
With traps neutral at flat band, oxide field 0.086 MV/cm
Tunnelling exponent 128 (3.1 eV, 0.5 m0)
Holes/donors at 0.50 eV, Nv set to Nc: 1.1e-07
Minority-edge trap, time to majority band: 3.5e+05 s
77 K: boundary 0.0424 eV
77 K: omega tau at 0.15 eV 1.10e+07
verified
```
